\section*{Sidewall capacitance of a cylindrical junction edge}

\subsection*{The junction and its model}

A p$^+$ drain is implanted into n-type 4H-SiC and held at a reverse bias $V_R$ of 100 V. Its flat bottom lies at depth $r_j$. Its edge is a quarter cylinder of radius $r_j$, whose axis lies in the surface. The task is to find the capacitance $C_e$ of this edge per unit length of perimeter.

The premises are these:
\begin{itemize}
\item The donors outside the junction have uniform density $N$ and are fully ionized.
\item The depletion approximation holds, and the p$^+$ region is an equipotential with no depletion width of its own.
\item The permittivity $\varepsilon$ is a scalar, and no field crosses the surface.
\item The field is radial in the quarter cylinder and vertical below the flat bottom.
\end{itemize}

The model uses an assumed radius $r_j$ of 0.5 $\mu$m, an assumed donor density of 10¹⁶ cm$^{-3}$ and an assumed relative permittivity of 10. The built-in voltage follows from the band gap $E_g$ and from $\Delta$, the sum of two Fermi-level distances in the neutral regions: to the valence band on the p side and to the conduction band on the n side. With the compiled gap of 3.26 eV (Deguchi 2016) and an assumed $\Delta$ of 0.4 eV,
\begin{equation}
V_{bi}=\frac{E_g-\Delta}{q},\qquad V=V_{bi}+V_R .
\label{eq:drop}
\end{equation}
This gives a built-in voltage of 2.86 V and a total drop $V$ of 102.9 V.

\subsection*{A wrong attempt}

\textbf{This attempt contains an error, and its answer is wrong.} Look for the faulty line as you read.

\textbf{Step 1.} A planar one-sided junction with the same drop has the depletion width
\begin{equation}
W=\sqrt{\frac{2\varepsilon V}{qN}} ,
\label{eq:planar}
\end{equation}
which is 3.37 $\mu$m here.

\textbf{Step 2.} The depletion region around the edge therefore ends at
\begin{equation}
r_d=r_j+W ,
\label{eq:slip}
\end{equation}
which is 3.87 $\mu$m.

\textbf{Step 3.} A small change of bias adds charge at $r_d$ and the opposite charge at $r_j$. The change of field between them is that of a quarter of a coaxial capacitor, so
\begin{equation}
C_e=\frac{\pi}{2}\,\frac{\varepsilon}{\ln(r_d/r_j)} .
\label{eq:coax}
\end{equation}
The attempt ends with 67.9 pF/m. This is the wrong answer.

\subsection*{The symptom}

\textbf{Pause and predict.} Suppose the depletion region did end at the radius found in Step 2. Would the voltage across it equal $V$?

To find out, integrate Poisson's equation in the cylinder. The donor charge density is $+qN$, and the radial field $E_r$ vanishes at $r_d$:
\begin{equation}
\frac{1}{r}\frac{d(rE_r)}{dr}=\frac{qN}{\varepsilon}
\quad\Rightarrow\quad
E_r=-\frac{qN}{2\varepsilon}\,\frac{r_d^2-r^2}{r} .
\label{eq:field}
\end{equation}
The minus sign means that the field points from the donors to the p$^+$ region. The drop is the integral of $-E_r$ from $r_j$ to $r_d$:
\begin{equation}
V=\frac{qN}{4\varepsilon}\left[r_j^2-r_d^2+2r_d^2\ln\frac{r_d}{r_j}\right] .
\label{eq:cyl}
\end{equation}

Put the radius from Step 2 into this expression. It demands 211 V, more than twice the 102.9 V that the junction carries. The attempt contradicts its own bias.

\subsection*{The faulty line}

\textbf{Pause and predict.} Which of the three steps must go?

Step 1 is right for a plane, and Step 3 is right for any correct $r_d$. The fault is equation~\eqref{eq:slip}, which carries a planar width into a cylinder. In a plane, equal thicknesses of depleted material hold equal charge per unit junction area. Around the edge, a shell of thickness $dr$ holds a charge proportional to $r\,dr$, and its field lines converge on the smaller surface at $r_j$. A given width therefore takes up more voltage.

To prove this, differentiate equation~\eqref{eq:cyl} with respect to $r_d$:
\begin{equation}
\frac{dV}{dr_d}=\frac{qN}{\varepsilon}\,r_d\ln\frac{r_d}{r_j} .
\label{eq:slope}
\end{equation}
For $r_d>r_j$ the inequality $\ln x>1-1/x$, with $x=r_d/r_j$, gives $r_d\ln(r_d/r_j)>r_d-r_j$. Integration from $r_j$ then yields
\begin{equation}
V>\frac{qN}{2\varepsilon}(r_d-r_j)^2
\quad\Rightarrow\quad r_d-r_j<W .
\label{eq:bound}
\end{equation}
The slip thus makes the edge depletion too wide and, through equation~\eqref{eq:coax}, the capacitance too small. In the limit $r_d/r_j\to1$, equation~\eqref{eq:cyl} goes over into the planar law.

\subsection*{The mended derivation}

\textbf{Pause and predict.} What replaces Step 2?

The radius must satisfy equation~\eqref{eq:cyl} at the given drop. With $u=r_d/r_j$ the condition reads
\begin{equation}
1-u^2+2u^2\ln u=\frac{4\varepsilon V}{qN r_j^2} .
\label{eq:root}
\end{equation}
The left side is zero at $u=1$, and its derivative $4u\ln u$ is positive for $u>1$. It grows without bound, so there is one root above 1. Here $u$ is 5.93, which puts $r_d$ at 2.96 $\mu$m and makes the depletion width $r_d-r_j$ equal to 2.46 $\mu$m.

Now obtain the capacitance from the charge. The depleted quarter ring holds, per unit perimeter,
\begin{equation}
Q=\frac{\pi}{4}\,qN\,(r_d^2-r_j^2),
\qquad
\frac{dQ}{dr_d}=\frac{\pi}{2}\,qN\,r_d .
\label{eq:charge}
\end{equation}

\textbf{Pause and predict.} Divide this derivative by equation~\eqref{eq:slope}. Which factors cancel?

Both $qN$ and the factor $r_d$ cancel, which leaves
\begin{equation}
C_e=\frac{dQ}{dV}=\frac{\pi}{2}\,\frac{\varepsilon}{\ln(r_d/r_j)} .
\label{eq:final}
\end{equation}
This confirms Step 3. With the correct radius, the edge capacitance is 78.1 pF/m.

\subsection*{The size of the error}

\begin{center}
\begin{tabular}{lcc}
\hline
 & Wrong attempt & Mended \\
\hline
$r_d-r_j$ ($\mu$m) & 3.37 & 2.46 \\
Drop from equation~\eqref{eq:cyl} (V) & 211 & 103 \\
$C_e$ (pF/m) & 67.9 & 78.1 \\
\hline
\end{tabular}
\end{center}

The slip overstates the width by 36.8\,\% and understates the capacitance by 13.1\,\%. The second error is smaller than the first, because the radius enters equation~\eqref{eq:final} through a logarithm. Both percentages belong to the model with its assumed parameters.

\subsection*{How the edge responds to bias}

Below the flat bottom the planar width is the right one. The capacitance per unit area there is $\varepsilon/W$, which varies as $V^{-1/2}$.

\textbf{Pause and predict.} Does the edge term fall faster or more slowly with bias?

Define the local exponent $p=-d\ln C_e/d\ln V$ and write $L=\ln(r_d/r_j)$. Equations~\eqref{eq:cyl}, \eqref{eq:slope} and~\eqref{eq:final} give
\begin{equation}
p=\frac{2L-1+e^{-2L}}{4L^2}
=\frac{1}{L^2}\int_0^L (L-t)\,e^{-2t}\,dt .
\label{eq:exponent}
\end{equation}
Since $e^{-2t}<1$ for $t>0$, the integral is less than $L^2/2$, and so $p<1/2$. The edge term falls more slowly than the area term. At the present bias $p$ is 0.204, against $1/2$ for the flat bottom.